The constant beside the logarithm: free molecular flow through a narrow slit

1. Setting and conventions

Air passes through a wafer transfer slit of height h = 5 mm and width b = 300 mm. Its depth along the flow is an assumed L = 50 mm, so L/h = 10.0. The task is to find the transmission probability W: the fraction of molecules entering the slit that leave at the far end.

The premises are:
• Molecules collide with the walls and not with each other.
• The walls re-emit every molecule by the cosine law.
• The gas in front of the slit is isotropic, and the space behind it is empty.
• The two wide plates are treated as unlimited in width, so the short side walls drop out. Section 7 treats the opposite case, L ≫ b.

Let x run along the flow from the entrance (x = 0) to the exit (x = L). Let n(x) be the emission rate of a plate per unit area, divided by the rate per unit area at which gas enters the slit.

In the plane containing x and the plate normal, the cosine law gives the angle θ from the normal the probability density ½cos θ. A molecule then lands on the opposite plate at a distance u = h tan θ along x. The density of this hop is

K(u) = h² / [2(h² + u²)^(3/2)].

Isotropic gas at the entrance acts like plates continued to x < 0 with n = 1. Empty space behind the exit acts like absorbing plates at x > L with n = 0. In the steady state each plate element emits what it receives:

n(x) = ∫K(x − y) n(y) dy for 0 < x < L.

2. A minimum rule for W

Define, for any profile n with the fixed outer values 1 and 0,

Q[n] = (1/h) ∬K(x − y)[n(x) − n(y)]² dx dy.

Setting the first variation of Q to zero gives the steady-state balance. Since Q is quadratic and never negative, the balanced profile minimises it.

To find the minimum value, expand the square. By the symmetry of K, Q = (2/h) ∫n(x)[n(x) − ∫K(x − y)n(y)dy] dx. The bracket vanishes inside the slit, and n vanishes beyond it. What remains is the net flow leaving the two plates at x < 0, divided by the inflow h per unit width. That quotient is W. Hence the minimum of Q is W, and every trial profile gives an upper limit on W.

Sorting the pairs by hop length u gives the working form

Q = h ∫₀^∞ D(u) / (h² + u²)^(3/2) du, with D(u) = ∫[n(x) − n(x + u)]² dx.

3. The attempt (WRONG: it drops the constant)

Take the straight profile n = 1 − x/L inside the slit. For hops much shorter than L, D(u) = u²/L. These hops give

W ≈ (h/L) ∫₀^L u² / (h² + u²)^(3/2) du = (h/L)[ln(2L/h) + constant].

Longer hops and the ends of the slit change the constant but not the logarithm.

"Since L ≫ h, the logarithm outgrows the constant, so the constant can go."

W = (h/L) ln(2L/h)   ← wrong

For the slit this gives W = 0.300.

4. The symptom

The rule "keep the logarithm, drop the constant" has no unique outcome. Since ln(2L/h) = ln(L/h) + ln 2, the term ln 2 can be counted as part of the constant. The same rule then gives W = (h/L) ln(L/h) = 0.230 instead of 0.300. A result that depends on how the logarithm is written is incomplete.

A second check settles the direction of the error. Evaluating Q for the straight profile, with all hops included, gives 0.256. By the minimum rule this is an upper limit on W in the model, and the attempt's 0.300 lies above it.

5. The faulty line and its repair

The faulty line is the quoted sentence. As L/h grows, the ratio of the constant to the logarithm tends to zero, but the constant itself does not. At a finite L/h it must be kept.

To find it, compute D(u) for the straight profile without shortcuts.

For u < L, pairs with both points inside the slit contribute (u²/L²)(L − u). Pairs straddling one end contribute u³/(3L²), and there are two ends. Therefore

D(u) = u²/L − u³/(3L²) for u < L.

For u > L, pairs that jump over the whole slit contribute u − L. Pairs with one point inside contribute L/3 at each end. Therefore

D(u) = u − L/3 for u > L.

Insert this into Q and take L/h → ∞. In units of h/L the pieces are:

• The term u²/L, for hops up to L: ln(2L/h) − 1
• The term −u³/(3L²), for hops up to L: −1/3
• Hops longer than L: 1 − 1/6 = 5/6

The constants add up to −1 − 1/3 + 5/6 = −1/2. The mended result is

W = (h/L)[ln(2L/h) − 1/2] for b ≫ L ≫ h.

Does the true profile, which need not be straight, change the constant? It does not, as four steps show.

(a) A lower limit. The integral of n(x) − n(x + u) over x equals u, and the integrand vanishes outside an interval of length L + u. The Cauchy–Schwarz inequality then gives D(u) ≥ u²/(L + u) for every profile. Inserted into Q, this yields a lower limit on W that tends to (h/L)[ln(2L/h) − 1]. The upper and lower limits on LW/h thus differ by an amount that tends to 1/2.

(b) A nearly straight profile. Write f(u) = L D(u)/u² − L/(L + u) for the true profile; f is not negative. By (a), the integral of f(u) u²/(h² + u²)^(3/2) stays bounded. The weight u²/(h² + u²)^(3/2) alone, integrated up to u = √(hL), grows without limit. So some u below √(hL) has f(u) → 0. For that u the inequality in (a) is nearly an equality, so n(x) − n(x + u) is nearly constant in the mean-square sense, and the average of n over a length u approaches a straight line. The true n falls monotonically: n(x) − n(x + t), for t > 0, is non-negative outside the overlap of the slit with its shifted copy, and inside the overlap it is an average of its own values. With u/L → 0, n itself therefore approaches the straight line.

(c) Long hops. For hops longer than ηL, with a fixed small η, D(u)/L therefore tends to its straight-profile value.

(d) Short hops. For hops shorter than ηL, the limit in (a) lies below the straight-profile D(u) by at most u³/L². This can lower W by at most ηh/L. Letting η → 0 leaves the constant at −1/2.

6. Size of the error in the transfer slit

The mended formula gives W = 0.250. The attempt gave 0.300, which is 20.0 percent too high. In general the relative excess is

(1/2) / [ln(2L/h) − 1/2].

For the conductance C, take air as a gas of molecules of mass m = 29 amu at T = 293 K. With the mean speed v = √(8kT/(πm)),

C = (1/4) v b h W.

The results for a section of width b are:

• Constant dropped: C = 0.0520 m³/s
• Constant kept: C = 0.0433 m³/s

The slip credits the slit with 0.00867 m³/s that the mended formula does not contain.

The balance equation can also be solved numerically at this L/h. Dividing each plate into 100 equal strips gives W = 0.241. The mended formula lies 3.70 percent above this value, and the attempt lies 24.5 percent above it.

A deeper slit cures the slip slowly. For the relative excess to fall to ε, the slit needs

L/h = (1/2) exp[1/2 + 1/(2ε)].

For ε = 0.05 this is L/h = 1.82 × 10⁴.

7. The long channel has another constant

Now let L ≫ b ≫ h, so that the side walls end the long sideways flights. Leave out the regions near the two ends. A wall emission that falls linearly along the channel satisfies the balance, because forward and backward hops are equally likely.

Let z be the axial length of a hop. The net flow through a cross-section is the integral of ⟨z²⟩/(2L) around the perimeter, so

W = (1/(2bhL)) ∮⟨z²⟩ ds.

Let ρ be the chord across the rectangle at angle θ from the wall normal. The cosine law gives ⟨z²⟩ = ½∫ρ² cos θ dθ, taken from −π/2 to π/2.

For a point on a wide plate at distance u from a side wall, the directions toward that wall contribute to ∫ρ² cos θ dθ the amount

h² asinh(u/h) + u√(h² + u²) − u².

Integrating over both directions and both wide plates gives 4bh²[ln(2b/h) − 1/2] for b ≫ h. The two side walls add 4bh². Therefore

W = (h/L)[ln(2b/h) + 1/2] for L ≫ b ≫ h.

The constant is now positive, so dropping it makes W too low. For a long model channel with the cross-section of the transfer slit, the shortfall is 9.46 percent. The constant −1/2 belongs to ln(2L/h) and the constant +1/2 to ln(2b/h); each has to be carried with its own logarithm.